# Where Gaussian statistics fail for point-like Yukawa dopants: verification in Python

```python
# RESULT UNDER TEST
# Independent point dopants (density N) each add a well depth v(r) = A exp(-r/L)/r.
# The summed depth V has finite variance 2 pi N A^2 L, but its third cumulant,
# with distances below a excluded, is 4 pi N A^3 E1(3a/L): a logarithmic divergence.
# V therefore has a power-law tail at every density, although its centre becomes
# Gaussian when N L^3 is large.
# Symbols: A = Coulomb strength (eV nm), L = screening length (nm), a = cutoff (nm),
# s = smearing width per axis (nm), tau = Fourier variable in units of L/A.
# Lengths are in nm and energies in eV unless a label says otherwise, but the parts on
# the characteristic function and random configurations mostly use units of L and A/L.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import (erfc, erfcx, exp1, expit, gamma, lambertw,
                           ndtr, spherical_jn)

pi = np.pi

# ---------- silicon example: rough material values ----------
temperature = 300.0
density_cm3 = 5e19
eps_r = 11.7
dos_mass = 1.08
lattice_constant = 0.543
N = density_cm3 * 1e-21
kT = const.k * temperature / const.e
A = const.e / (4 * pi * const.epsilon_0 * eps_r) * 1e9
hbar2_m0 = const.hbar**2 / (const.m_e * const.e) * 1e18
valley_mass = dos_mass / 6**(2 / 3)
band_density = 2 * (dos_mass * kT / (2 * pi * hbar2_m0))**1.5


def fermi(j, eta):
    """Normalized Fermi-Dirac integral of order j."""
    value = quad(lambda y: y**(2*j + 1) * expit(eta - y*y), 0, 9,
                 epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    return 2 * value / gamma(j + 1)


eta = brentq(lambda x: band_density * fermi(0.5, x) - N, -10, 15)
dn_dmu = band_density * fermi(-0.5, eta) / kT
h = 1e-3
dn_numeric = band_density * (fermi(0.5, eta+h) - fermi(0.5, eta-h)) / (2*h*kT)
assert abs(dn_numeric / dn_dmu - 1) < 1e-5
L = 1 / np.sqrt(4 * pi * A * dn_dmu)
nl3 = N * L**3
unit = A / L
mean_kinetic = 1.5 * kT * fermi(1.5, eta) / fermi(0.5, eta)


# ---------- cumulants from their defining volume integral ----------
def cumulant(n, cutoff):
    def integrand(z):
        r = np.exp(z)
        return 4 * pi * N * r**3 * (A * np.exp(-r / L) / r)**n
    return quad(integrand, np.log(cutoff), np.log(45 * L),
                epsabs=0, epsrel=1e-10, limit=400)[0]


mean = 4 * pi * N * A * L**2
variance = 2 * pi * N * A**2 * L
sigma = np.sqrt(variance)
log_coefficient = 4 * pi * N * A**3
assert abs(cumulant(1, 1e-9 * L) / mean - 1) < 1e-7
assert abs(cumulant(2, 1e-9 * L) / variance - 1) < 1e-7
bond = np.sqrt(3) / 4 * lattice_constant
cutoffs = [bond, bond / 10, bond / 100]
skewness = []
for a in cutoffs:
    k2, k3, k4 = (cumulant(n, a) for n in (2, 3, 4))
    assert abs(k2 / (variance * np.exp(-2 * a / L)) - 1) < 1e-7
    assert abs(k3 / (log_coefficient * exp1(3 * a / L)) - 1) < 1e-7
    k4_formula = 4*pi*N*A**4 * (np.exp(-4*a/L)/a - 4/L*exp1(4*a/L))
    assert abs(k4 / k4_formula - 1) < 1e-7
    skewness.append(k3 / k2**1.5)
decade_gain = cumulant(3, 1e-5 * L) - cumulant(3, 1e-4 * L)
assert abs(decade_gain / (log_coefficient * np.log(10)) - 1) < 1e-3
small = 1e-4 * L
log_limit = log_coefficient * (np.log(L / (3 * small)) - np.euler_gamma)
assert abs(cumulant(3, small) / log_limit - 1) < 1e-3


# ---------- dopants smeared by a normalized Gaussian ----------
def smeared_well(r, s):
    root2 = np.sqrt(2)
    near = np.exp(s*s/(2*L*L) - r/L) * erfc(s/(root2*L) - r/(root2*s))
    far = np.exp(-r*r/(2*s*s)) * erfcx(s/(root2*L) + r/(root2*s))
    return A * (near - far) / (2 * r)


def smeared_cumulant(n, s):
    def integrand(z):
        r = np.exp(z)
        return 4 * pi * N * r**3 * smeared_well(r, s)**n
    return quad(integrand, np.log(1e-4 * s), np.log(35 * L + 10 * s),
                epsabs=0, epsrel=1e-8, limit=500)[0]


def packet_width(mass):
    return np.sqrt(3 * hbar2_m0 / (8 * mass * mean_kinetic))


width = packet_width(valley_mass)
norm = quad(lambda r: r*r*np.exp(-r*r/(2*width**2)), 0, 12*width)[0]
slope = quad(lambda r: r**4/(4*width**4)*np.exp(-r*r/(2*width**2)),
             0, 12*width)[0]
packet_energy = hbar2_m0 / (2 * valley_mass) * slope / norm
assert abs(packet_energy / mean_kinetic - 1) < 1e-6
smooth_variance = smeared_cumulant(2, width)
fourier_variance = N / (2*pi**2) * quad(
    lambda k: k*k*(4*pi*A*np.exp(-k*k*width**2/2)/(k*k + 1/L**2))**2,
    0, 12 / width)[0]
assert abs(smooth_variance / fourier_variance - 1) < 1e-6
halving_gain = smeared_cumulant(3, 5e-4*L) - smeared_cumulant(3, 1e-3*L)
assert abs(halving_gain / (log_coefficient * np.log(2)) - 1) < 0.01


def smooth_skewness(s):
    return smeared_cumulant(3, s) / smeared_cumulant(2, s)**1.5


light_width, heavy_width = packet_width(0.19), packet_width(0.92)

# ---------- characteristic function of the full point-dopant model ----------
z_grid = np.arange(-50, 4.5, 0.1)
q_grid = np.exp(z_grid)
q_weight = 0.1 * q_grid * np.exp(-q_grid)


def exponent(tau):
    """Integral of x^2 [exp(i tau exp(-x)/x) - 1] over x > 0."""
    return -np.sum(q_weight * lambertw(-1j * tau / q_grid)**3) / 3


def direct_part(func):
    return sum(quad(func, lo, hi, epsabs=1e-9, limit=800)[0]
               for lo, hi in ((0.01, 0.1), (0.1, 1), (1, 40)))


direct = (direct_part(lambda x: x*x*(np.cos(np.exp(-x)/x) - 1))
          + 1j * direct_part(lambda x: x*x*np.sin(np.exp(-x)/x)))
# The omitted sphere x < 0.01 can contribute at most about 7e-7.
assert abs(exponent(1.0) - direct) < 2e-6
tau_test = 1e-3
remainder = exponent(tau_test) - 1j*tau_test + tau_test**2/4
predicted = -1j*tau_test**3/6 * (np.log(1/(3*tau_test)) + 11/6
                                 - 2*np.euler_gamma + 1j*pi/2)
assert abs(remainder / predicted - 1) < 0.01

log_tau = np.linspace(np.log(1e-4), np.log(1e4), 900)
exponent_spline = CubicSpline(log_tau,
                              np.array([exponent(t) for t in np.exp(log_tau)]))


def upper_tail(number, excess):
    """P(V - mean > excess), excess in units A/L, number = N L^3."""
    step = 0.02 / np.sqrt(2 * pi * number)
    index = np.arange(75000) + 0.5
    tau = index * step
    phi = np.exp(4*pi*number * (exponent_spline(np.log(tau)) - 1j*tau))
    keep = np.abs(phi) > 1e-14
    tau, phi, index = tau[keep], phi[keep], index[keep]
    return np.array([0.5 + np.sum((np.exp(-1j*tau*u)*phi).imag/(pi*index))
                     for u in np.atleast_1d(excess)])


def one_dopant_number(number, depth):
    """Mean number of dopants that alone give at least this depth."""
    return 4 * pi * number / 3 * lambertw(1 / np.asarray(depth)).real**3


mean_unit, sigma_unit = mean / unit, sigma / unit
assert abs(upper_tail(nl3, -0.1 - mean_unit)[0] - 1) < 1e-5
depths = np.array([0.5, 1.0, 2.0, 5.0])
lower_bound = 1 - np.exp(-one_dopant_number(nl3, depths))
assert np.all(upper_tail(nl3, depths - mean_unit) >= lower_bound - 1e-6)
far_ratio = upper_tail(nl3, 10.0)[0] / one_dopant_number(nl3, 10.0)
assert abs(far_ratio - 1) < 0.03
multiples = np.array([2.0, 3.0, 4.0, 5.0])
true_tail = upper_tail(nl3, multiples * sigma_unit)
single_tail = one_dopant_number(nl3, multiples * sigma_unit)
gauss_tail = ndtr(-multiples)

# ---------- random dopant configurations ----------
rng = np.random.default_rng(17)
radius, batch, batches = 8.0, 40000, 10
outside_mean = 4 * pi * nl3 * (1 + radius) * np.exp(-radius)
full_samples, cut_samples = [], []
for _ in range(batches):
    counts = rng.poisson(4 * pi * nl3 * radius**3 / 3, batch)
    owner = np.repeat(np.arange(batch), counts)
    x = radius * np.cbrt(1 - rng.random(owner.size))
    well = np.exp(-x) / x
    full_samples.append(np.bincount(owner, well, batch) + outside_mean)
    well[x < bond / L] = 0
    cut_samples.append(np.bincount(owner, well, batch))
full_samples = np.concatenate(full_samples)
cut_samples = np.concatenate(cut_samples)
sample_count = full_samples.size
sample_tail = np.array([np.mean(full_samples - mean_unit > k * sigma_unit)
                        for k in multiples])
tail_error = np.sqrt(true_tail * (1 - true_tail) / sample_count)
assert np.all(np.abs(sample_tail - true_tail) < 5 * tail_error + 1e-5)
cubes = (cut_samples - cut_samples.mean())**3
sample_k3 = cubes.mean() * unit**3
sample_k3_error = cubes.std() / np.sqrt(sample_count) * unit**3
bond_k3 = log_coefficient * exp1(3 * bond / L)
assert sample_k3_error < 0.05 * bond_k3
assert abs(sample_k3 - bond_k3) < 6 * sample_k3_error

# ---------- recovery of the Gaussian centre at large N L^3 ----------
k_grid = np.linspace(-4, 6, 101)
numbers = [nl3, 1.0, 100.0]
distances = [np.max(np.abs(upper_tail(n, k_grid*np.sqrt(2*pi*n))
                           - ndtr(-k_grid))) for n in numbers]
assert distances[0] > distances[1] > distances[2]
assert distances[2] < 0.05
dense_tail = upper_tail(100.0, 6 * np.sqrt(200 * pi))[0]
assert dense_tail > 1e4 * ndtr(-6.0)

# ---------- one well: does a deep potential value imply a bound state? ----------
bohr = hbar2_m0 / (valley_mass * A)
spacing = 0.02
r_grid = spacing * np.arange(1, 2001)
kinetic = hbar2_m0 / (2 * valley_mass * spacing**2)


def lowest_level(potential):
    return eigh_tridiagonal(2*kinetic + potential,
                            -kinetic*np.ones(r_grid.size - 1),
                            select='i', select_range=(0, 0),
                            eigvals_only=True)[0]


bare_level = lowest_level(-A / r_grid)
assert abs(bare_level / (-A / (2 * bohr)) - 1) < 0.01
screened_level = lowest_level(-A * np.exp(-r_grid / L) / r_grid)
assert screened_level > 0

# ---------- rough indicators for other neglected effects ----------
# The bare exchange shift is not the size of the real effect: screening with the
# length L cuts it to about 3 meV.
nonlinear_radius = L * lambertw(A / (L * kT)).real
mean_radius = (3 / (4 * pi * N))**(1 / 3)
nonlinear_fraction = 1 - np.exp(-(nonlinear_radius / mean_radius)**3)
site_fraction = N * lattice_constant**3 / 8
k_fermi = (3 * pi**2 * N / 6)**(1 / 3)
exchange = 2 * A * k_fermi / pi
exchange_direct = quad(
    lambda r: 4*pi*A*r*k_fermi**3/(2*pi**2)
    * spherical_jn(1, k_fermi*r)/(k_fermi*r),
    1e-10, 40*pi/k_fermi, limit=500)[0]
assert abs(exchange_direct / exchange - 1) < 1e-5

# ---------- output ----------
print(f"Donor density: {density_cm3:.1e} cm^-3; temperature: {temperature:.0f} K")
print(f"Relative permittivity: {eps_r:.1f}; density-of-states mass: {dos_mass:.2f} m0")
print(f"Thermal energy kT: {1e3*kT:.2f} meV")
print(f"Fermi level above band edge, ideal gas: {1e3*eta*kT:.1f} meV")
print(f"Coulomb strength A: {A:.4f} eV nm")
print(f"Screening length L: {L:.4f} nm")
print(f"Energy unit A/L: {1e3*unit:.1f} meV")
print(f"Dopants N L^3: {nl3:.5f}")
print(f"Mean depth before background subtraction: {1e3*mean:.2f} meV")
print(f"Variance of V: {1e6*variance:.1f} meV^2")
print(f"Standard deviation of V: {1e3*sigma:.2f} meV")
print(f"Log coefficient 4 pi N A^3: {1e9*log_coefficient:.4e} meV^3")
print(f"Third-cumulant gain per decade: {1e9*decade_gain:.4e} meV^3")
for a, skew in zip(cutoffs, skewness):
    print(f"Cutoff {a:.5f} nm: k3 {1e9*cumulant(3,a):.4e} meV^3, "
          f"sd {1e3*np.sqrt(cumulant(2,a)):.2f} meV, skewness {skew:.3f}")
print(f"Sampled k3 at bond cutoff: {1e9*sample_k3:.4e} "
      f"+/- {1e9*sample_k3_error:.1e} meV^3")
print(f"Number of random configurations: {sample_count}")
print("Tail probabilities P(V - mean > k sd), dimensionless:")
for k, t, m, g, o in zip(multiples, true_tail, sample_tail,
                         gauss_tail, single_tail):
    print(f"k={k:.0f}: inversion {t:.4e}, sampled {m:.4e}, "
          f"Gaussian {g:.3e}, one-dopant {o:.4e}")
print(f"Far tail / one-dopant law at excess 10 A/L: {far_ratio:.4f}")
print(f"Cubic remainder / predicted at tau=0.001: {abs(remainder/predicted):.5f}")
for number, distance in zip(numbers, distances):
    print(f"N L^3={number:.4g}: largest grid-point CDF gap from Gaussian {distance:.4f}")
print(f"N L^3=100, k=6: true tail {dense_tail:.3e}, Gaussian {ndtr(-6.0):.3e}")
print(f"Mean electron kinetic energy: {1e3*mean_kinetic:.2f} meV")
print(f"Packet width, valley mass {valley_mass:.3f} m0: {width:.3f} nm")
print(f"Packet-smoothed standard deviation: {1e3*np.sqrt(smooth_variance):.2f} meV")
print(f"Packet-smoothed skewness: {smooth_skewness(width):.3f}")
print(f"Mass 0.19 m0: width {light_width:.3f} nm, "
      f"skewness {smooth_skewness(light_width):.3f}")
print(f"Mass 0.92 m0: width {heavy_width:.3f} nm, "
      f"skewness {smooth_skewness(heavy_width):.3f}")
print(f"Effective Bohr radius: {bohr:.3f} nm")
print(f"Lowest bare-Coulomb level: {1e3*bare_level:.2f} meV")
print(f"Lowest screened level in 40 nm sphere: {1e3*screened_level:.3f} meV")
print(f"Radius where one well equals kT: {nonlinear_radius:.3f} nm")
print(f"Mean-volume radius per donor: {mean_radius:.3f} nm")
print(f"Volume fraction inside those radii: {nonlinear_fraction:.3f}")
print(f"Unscreened-contact factor in tail coefficient: {eps_r**3:.0f}")
print(f"Fraction of lattice sites occupied by donors: {site_fraction:.2e}")
print(f"Bare exchange shift at band edge, T=0: {1e3*exchange:.1f} meV downward")
print("no test failed")
```

Running it gives:

```
Donor density: 5.0e+19 cm^-3; temperature: 300 K
Relative permittivity: 11.7; density-of-states mass: 1.08 m0
Thermal energy kT: 25.85 meV
Fermi level above band edge, ideal gas: 30.7 meV
Coulomb strength A: 0.1231 eV nm
Screening length L: 0.7311 nm
Energy unit A/L: 168.3 meV
Dopants N L^3: 0.01954
Mean depth before background subtraction: 41.33 meV
Variance of V: 3479.0 meV^2
Standard deviation of V: 58.98 meV
Log coefficient 4 pi N A^3: 1.1713e+06 meV^3
Third-cumulant gain per decade: 2.6968e+06 meV^3
Cutoff 0.23513 nm: k3 2.7267e+05 meV^3, sd 42.76 meV, skewness 3.487
Cutoff 0.02351 nm: k3 2.1732e+06 meV^3, sd 57.12 meV, skewness 11.664
Cutoff 0.00235 nm: k3 4.7712e+06 meV^3, sd 58.79 meV, skewness 23.477
Sampled k3 at bond cutoff: 2.7452e+05 +/- 4.2e+03 meV^3
Number of random configurations: 400000
Tail probabilities P(V - mean > k sd), dimensionless:
k=2: inversion 2.7736e-02, sampled 2.7700e-02, Gaussian 2.275e-02, one-dopant 2.8686e-02
k=3: inversion 1.3751e-02, sampled 1.3895e-02, Gaussian 1.350e-03, one-dopant 1.3563e-02
k=4: inversion 7.8502e-03, sampled 7.9225e-03, Gaussian 3.167e-05, one-dopant 7.6288e-03
k=5: inversion 4.9183e-03, sampled 4.9150e-03, Gaussian 2.867e-07, one-dopant 4.7605e-03
Far tail / one-dopant law at excess 10 A/L: 1.0055
Cubic remainder / predicted at tau=0.001: 0.99997
N L^3=0.01954: largest grid-point CDF gap from Gaussian 0.2485
N L^3=1: largest grid-point CDF gap from Gaussian 0.0733
N L^3=100: largest grid-point CDF gap from Gaussian 0.0157
N L^3=100, k=6: true tail 1.486e-04, Gaussian 9.866e-10
Mean electron kinetic energy: 50.57 meV
Packet width, valley mass 0.327 m0: 1.314 nm
Packet-smoothed standard deviation: 13.54 meV
Packet-smoothed skewness: 0.533
Mass 0.19 m0: width 1.725 nm, skewness 0.383
Mass 0.92 m0: width 0.784 nm, skewness 0.951
Effective Bohr radius: 1.893 nm
Lowest bare-Coulomb level: -32.51 meV
Lowest screened level in 40 nm sphere: 0.685 meV
Radius where one well equals kT: 1.083 nm
Mean-volume radius per donor: 1.684 nm
Volume fraction inside those radii: 0.233
Unscreened-contact factor in tail coefficient: 1602
Fraction of lattice sites occupied by donors: 1.00e-03
Bare exchange shift at band edge, T=0: 49.1 meV downward
no test failed
```
